# Does a trigonal field leave the t2g states pure?

**Question**

I am building a $t_{2g}$ model for a layered oxide whose metal sites sit in octahedra compressed along a threefold axis. My picture is that the cubic field first separates $t_{2g}$ from $e_g$, and the trigonal field then splits $t_{2g}$ into $a_{1g}$ and a pair $e_g'$. I took all three states to be fixed combinations of the cubic $t_{2g}$ orbitals, so that only their energies depend on the distortion. But when I diagonalize all five d orbitals, the $e_g'$ pair contains a few per cent of $e_g$, while $a_{1g}$ contains none. Is this real, and can I ignore such a small admixture?

**Answer**

It is real. Whether you can ignore it depends on the quantity you want: the weight is quadratic in the distortion, but the orbital angular momentum of the pair changes linearly.

**What symmetry allows**

Take one d shell at a site of $D_{3d}$ symmetry, without spin-orbit coupling. Let $z$ be the threefold axis and $m$ the angular momentum about it, in units of $\hbar$. A rotation by $2\pi/3$ multiplies $\langle m|H|m'\rangle$ by a phase $e^{\pm 2\pi i(m-m')/3}$. The element must be unchanged, so it vanishes unless $m-m'$ is a multiple of 3. Hence $m=2$ can couple to $m=-1$, and $m=-2$ to $m=1$, but $m=0$ has no partner. That lone state is $a_{1g}$. The other four form two pairs of the same symmetry, and nothing forbids their mixing.

**The ligand field**

To get the size, let each ligand raise its σ orbital by $e_\sigma$ and its two π orbitals by $e_\pi$ (the angular overlap model). All ligands make the polar angle $\theta$ with the axis. The upper three have azimuths $0,120^\circ,240^\circ$, and the lower three are their inversion images. Write $s=\sin\theta$, $c=\cos\theta$, $\Delta_0=3e_\sigma-4e_\pi$.

Use $f_m=\sqrt{4\pi/5}\,Y_{2m}=g_m(\theta)e^{im\phi}$, with

$$g_0=\tfrac12(3c^2-1),\quad g_{\pm1}=\mp\sqrt{\tfrac32}\,sc,\quad g_{\pm2}=\sqrt{\tfrac38}\,s^2 .$$

The σ orbital pointing along $\mathbf n$ is $P_2(\mathbf n\cdot\hat{\mathbf r})=\sum_m f_m^*(\mathbf n)f_m(\hat{\mathbf r})$, so its amplitude on $|m\rangle$ is $f_m^*(\mathbf n)$. Turning $\mathbf n$ towards a perpendicular unit vector $\mathbf u$ changes $P_2$ at the rate $3(\mathbf n\cdot\hat{\mathbf r})(\mathbf u\cdot\hat{\mathbf r})$, which is $\sqrt3$ times the normalized π orbital. The π amplitudes are therefore $\partial_\theta f_m^*/\sqrt3$ and $\partial_\phi f_m^*/(\sqrt3\,s)$.

Since d orbitals are even, all six ligands contribute equally to each allowed element:

$$\langle m|H|m'\rangle=6\left[e_\sigma g_mg_{m'}+\frac{e_\pi}{3}\left(\dot g_m\dot g_{m'}+\frac{mm'}{s^2}g_mg_{m'}\right)\right],$$

where a dot means $d/d\theta$. The derivatives are $\dot g_0=-3sc$, $\dot g_{-1}=\sqrt{3/2}\,(c^2-s^2)$ and $\dot g_2=\sqrt{3/2}\,sc$. The diagonal elements for $|m|=0,1,2$ become

$$\begin{aligned}
E_0&=\tfrac32e_\sigma(3c^2-1)^2+18e_\pi s^2c^2,\\
E_1&=9e_\sigma s^2c^2+3e_\pi(4c^4-3c^2+1),\\
E_2&=\tfrac94e_\sigma s^4+3e_\pi s^2(1+c^2).
\end{aligned}$$

For $W=\langle2|H|{-1}\rangle$, the σ product is $g_2g_{-1}=\frac34s^3c$. The π bracket is $\frac32sc(c^2-s^2)-\frac32sc=-3s^3c$. Thus

$$W=6s^3c\left(\tfrac34e_\sigma-e_\pi\right)=\tfrac32s^3c\,\Delta_0 .$$

The element between $|{-2}\rangle$ and $|1\rangle$ is $-W$, because $g_1=-g_{-1}$.

**The cubic states and their coupling**

In the regular octahedron $c^2=1/3$, so $\theta_0=54.74^\circ$ and $s^3c=2\sqrt2/9$. Then $E_1-E_2=\Delta_0/3$ and $W=\sqrt2\Delta_0/3$. The block of $|2\rangle$ and $|{-1}\rangle$ has the eigenvectors

$$|l\rangle=\frac{\sqrt2|2\rangle-|{-1}\rangle}{\sqrt3},\qquad
|u\rangle=\frac{|2\rangle+\sqrt2|{-1}\rangle}{\sqrt3},$$

with energies $4e_\pi$ ($t_{2g}$) and $3e_\sigma$ ($e_g$). Also $E_0=4e_\pi$, as it must. "Pure $t_{2g}$" below refers to this undistorted cube, with the same axis and azimuths.

For any $\theta$, the coupling of these two fixed states is

$$V=\langle l|H|u\rangle=\frac{\sqrt2E_2+2W-W-\sqrt2E_1}{3}
=\frac{W-\sqrt2(E_1-E_2)}{3}.$$

It vanishes at $\theta_0$. For its slope, put $x=c^2$, so that $dx/d\theta=-2sc=-2\sqrt2/3$ there. From

$$E_1-E_2=\tfrac94e_\sigma(1-x)(5x-1)+3e_\pi(5x^2-3x)$$

the $x$ derivative at $x=1/3$ is $6e_\sigma+e_\pi$. Also $dW/d\theta=\frac32\Delta_0(3s^2c^2-s^4)=\Delta_0/3$. With $\delta=\theta-\theta_0$ in radians,

$$V\simeq\frac{\delta}{3}\left[e_\sigma-\tfrac43e_\pi+\tfrac43(6e_\sigma+e_\pi)\right]=3e_\sigma\delta .$$

The splitting inside $t_{2g}$ has a different origin. The unmixed pair energy is $\langle l|H|l\rangle=(2E_2+E_1-2\sqrt2W)/3$. At $x=1/3$, $dE_1/dx=3e_\sigma-e_\pi$ and $dE_2/dx=-3e_\sigma-2e_\pi$, so its slope in $\theta$ is

$$-\frac{2\sqrt2}{3}\left(-e_\sigma-\tfrac53e_\pi\right)-\frac{2\sqrt2}{9}(3e_\sigma-4e_\pi)=2\sqrt2\,e_\pi .$$

The σ part of $E_0$ has a double zero at $\theta_0$, and the π part has slope $18e_\pi(1-2x)(-2\sqrt2/3)=-4\sqrt2e_\pi$. To first order,

$$E(e_g')-E(a_{1g})\simeq6\sqrt2\,e_\pi\delta .$$

In this ligand model σ bonding drives the mixing and π bonding drives the first-order splitting. A small splitting therefore does not imply small mixing.

**Why a small weight can matter**

Write the lower state as $\cos\beta|2\rangle-\sin\beta|{-1}\rangle$. Its energy is

$$\frac{E_1+E_2}{2}-\frac{E_1-E_2}{2}\cos2\beta-W\sin2\beta,$$

which is lowest when $\tan2\beta=2W/(E_1-E_2)$, with $0<2\beta<\pi$ for $W>0$. In the cubic case $\cos2\beta_0=1/3$. Let $a=\beta-\beta_0$. The overlap with $|u\rangle$ is $\cos\beta\sin\beta_0-\sin\beta\cos\beta_0=-\sin a$, so the $e_g$ weight is

$$\sin^2a\simeq\left(\frac{3e_\sigma\delta}{\Delta_0}\right)^2 .$$

The angular momentum about the axis is

$$\langle L_z\rangle=2\cos^2\beta-\sin^2\beta=\tfrac12(1+3\cos2\beta)=\cos^2a-\sqrt2\sin2a .$$

The last form follows from $\cos2\beta=\frac13\cos2a-\frac{2\sqrt2}{3}\sin2a$. The term linear in $a$ is an interference term: $\langle l|L_z|u\rangle=(2\sqrt2+\sqrt2)/3=\sqrt2$. The partner built from $|{-2}\rangle$ and $|1\rangle$ has the opposite angular momentum.

For weak spin-orbit coupling $\zeta\,\mathbf L\cdot\mathbf S$, the ladder terms inside the pair cancel: $|2\rangle\to|1\rangle$ contributes $2\sin\beta\cos\beta$ and $|{-1}\rangle\to|{-2}\rangle$ contributes minus that. What remains is $L_zS_z$, which splits the pair by $\zeta|\langle L_z\rangle|$.

**A compressed CoO$_6$ octahedron**

Take rough values in the regime of layered cobalt oxides: $\theta=61^\circ$ ($\delta=0.1093$), $e_\sigma=1.2$ eV and $e_\pi=0.3$ eV, so $\Delta_0=2.4$ eV. The formulas give $E_0=1.127$, $E_1=2.406$, $E_2=2.430$ and $W=1.168$ eV. Then

$$V=\frac{1.168+\sqrt2\times0.024}{3}=0.401\ \text{eV},$$

close to the linear estimate of 0.394 eV.

Without mixing, the pair lies at 1.321 eV, or 0.194 eV above $a_{1g}$. (The first-order splitting, 0.278 eV, is a poor estimate here: higher-order terms matter, among them the σ term that raises $E_0$.) With mixing, the pair lies at

$$2.418-\sqrt{0.012^2+1.168^2}=1.250\ \text{eV}.$$

The splitting falls to 0.123 eV. The downward shift of 0.071 eV agrees well with second-order perturbation theory, $0.401^2/(3.515-1.321)=0.073$ eV.

The mixing angle is $10.0^\circ$ and the $e_g$ weight is 3.0%. Yet

$$\langle L_z\rangle=0.970-\sqrt2\times0.343=0.48,$$

about half the pure-$t_{2g}$ value of 1. The sign of the distortion matters: at $\theta=50^\circ$, an elongation, the weight is 1.35% and $\langle L_z\rangle$ rises to 1.31.

So fitting the level splitting of a $t_{2g}$ model does not repair its angular momentum operator. That operator must be projected onto the mixed states too.

**When the mixing vanishes, and when $a_{1g}$ is not pure**

In the quadrupole approximation, distant ions add an axial field $A\,P_2(\cos\vartheta)$, where $\vartheta$ is the electron's polar angle. The mean of $\cos^2\vartheta$ is $1/7$ for $|m|=2$ and $3/7$ for $|m|=1$, so $P_2$ averages to $-2/7$ and $1/7$. The five averages sum to zero, which gives $2/7$ for $m=0$. Therefore

$$\Delta V=\frac{\sqrt2}{3}\left(-\frac27-\frac17\right)A=-\frac{\sqrt2}{7}A .$$

At $A=7V/\sqrt2=1.98$ eV the mixing cancels, although $a_{1g}$ then lies 0.66 eV above the pair. This is an accidental zero, not one required by symmetry.

The purity of $a_{1g}$ was derived for the d shell of one site without spin-orbit coupling. Several effects limit it:

- **Spin-orbit coupling.** With a rough $\zeta=0.07$ eV, the lowest doublet is 87% $a_{1g}$. The next two contain 0% and 13%, and lie 0.060 eV apart. The first-order value is 0.034 eV; it fails because $\zeta$ is not small against the 0.123 eV gap.
- **Metal 4s.** The azimuthal sum lets the s orbital couple through the ligands to $m=0$ alone. A rough s–d parameter of 0.1 eV and a gap of 10 eV lower $a_{1g}$ by 0.078 eV, with 0.8% s weight.
- **Oxygen 2p.** These "d levels" are antibonding. For a rough oxygen-to-d gap of 3 eV, a two-level estimate gives a level raised by $E$ the oxygen share $E/(3\ \text{eV}+2E)$. This is 21% in $a_{1g}$ and 23% in $e_g'$ if the energies above are read as full level shifts. If $e_\sigma$ and $e_\pi$ are read as second-order shifts instead, the shares are 18% and 19%. In that reading the $e_g'$–$a_{1g}$ splitting shrinks to about 0.08 eV, and the part of $\langle L_z\rangle$ carried by the metal d orbitals falls from 0.48 to 0.39.
- **Hopping.** Away from the zone centre, a Bloch state need not have the site's symmetry. Take a three-band model of pure $t_{2g}$ orbitals on a triangular lattice, with oxygen-mediated hopping of 0.1 eV between unlike orbitals and the sign that raises $a_{1g}$ at Γ. The most $a_{1g}$-like band at M is 92% $a_{1g}$; at Γ it is 100%. A hopping of 0.3 eV, the value $e_\pi$ implies for a 90° bond if read as a second-order shift, gives 90% at M. The opposite sign at 0.1 eV would give 84%.

**How far to trust this for a real cobaltate**

The compressed octahedron is realistic, but the energies above are rough model inputs. One assumption that affects the level order is that the six ligands supply the whole field. I estimated the rest of a neutral CoO$_2$ sheet with charges $+1$ and $-0.5$, $\langle r^2\rangle=0.0035$ nm$^2$, a Co–O bond of 0.19 nm and the quadrupole term alone. This gives $A=0.48$ eV and reverses the order, with $a_{1g}$ above the pair by 0.05 eV (0.03 eV once the $l=4$ term is added with $\langle r^4\rangle\approx3.7$ bohr$^4$). The 4s shift estimated above is large enough to reverse it again, so the order is not settled by this model. At these charges the mixing survives, with 1.7% $e_g$ weight and $\langle L_z\rangle=0.62$, but $A$ scales with the charge. A Co charge of $+2$ gives 0.8% and 0.74. The formal charges $+4$ and $-2$ give $A\approx1.9$ eV, close to the accidental zero: the mixing then almost vanishes ($\langle L_z\rangle=0.98$) and $a_{1g}$ lies about 0.6 eV above the pair. The size of the mixing in a real cobaltate is therefore not settled by this model either. Electron repulsion and vibronic distortion are left out, so none of these levels should be read as a measured excitation energy. The numerical output below lists the values to more digits.

## Values computed for the example and the checks

```
independent symmetry-allowed parameters: 4
ligand polar angle: 61.00 deg
ideal polar angle: 54.74 deg
distortion delta: 0.1093 rad
sigma energy per ligand: 1.20 eV
pi energy per ligand: 0.30 eV
cubic splitting: 2.40 eV
E0 (a1g level): 1.1274 eV
E1: 2.4061 eV
E2: 2.4302 eV
W: 1.1677 eV
eg'-eg coupling V: 0.4006 eV
small-distortion estimate of V: 0.3936 eV
eg' level without mixing: 1.3213 eV
eg level without mixing: 3.5150 eV
eg' level with mixing: 1.2504 eV
eg level with mixing: 3.5859 eV
shift of eg' by mixing: -0.0709 eV
second-order estimate of that shift: -0.0732 eV
eg' minus a1g, without mixing: 0.1938 eV
eg' minus a1g, with mixing: 0.1230 eV
first-order estimate of splitting: 0.2783 eV
mixing angle: 10.03 deg
eg weight in lower pair: 3.03 %
small-distortion eg weight: 2.69 %
orbital moment, lower pair: 0.4845 hbar
scan 50.00 deg: eg weight 1.35 %, moment 1.3129 hbar
scan 54.74 deg: eg weight 0.00 %, moment 1.0000 hbar
scan 58.00 deg: eg weight 0.78 %, moment 0.7425 hbar
scan 61.00 deg: eg weight 3.03 %, moment 0.4845 hbar
axial field A that cancels mixing: 1.9830 eV
eg' minus a1g at that field: -0.6560 eV
spin-orbit constant (rough): 0.07 eV
first-order spin-orbit splitting, mixed: 0.0339 eV
same splitting for pure t2g pair: 0.0700 eV
a1g share of three lowest doublets with spin-orbit: 87.3, 0.0, 12.6 %
energies of these doublets: 1.1024, 1.2302, 1.2898 eV
4s input (rough): e_ds 0.10 eV, s-d gap 10.0 eV
a1g shift by metal 4s: -0.0777 eV
4s weight in a1g: 0.76 %
oxygen-to-d gap (rough): 3.0 eV
oxygen share a1g, eg', eg: 21.5, 22.7, 35.3 %
sheet input (rough): Co charge 1.0 e, O charge -0.5 e, <r^2> 0.0035 nm^2
bond length 0.190 nm, lattice constant 0.2878 nm
sheet field A: 0.4778 eV
eg' minus a1g with sheet field: -0.0511 eV
eg weight with sheet field: 1.71 %
orbital moment with sheet field: 0.6157 hbar
hopping (rough): 0.10 eV
largest a1g share of one band at Gamma: 100.0 %
largest a1g share of one band at M: 92.1 %
thermal energy at 300 K: 0.0259 eV
```
